\section*{Why hydrogen during growth reduces donor compensation in Mg-doped GaN}

\section{What goes wrong without hydrogen}

A Mg-doped GaN layer grown without hydrogen can contain plenty of magnesium and still conduct poorly. One possible reason is compensation by nitrogen vacancies. While the layer grows, the negative charge of the acceptors lowers the cost of forming these positively charged defects. They are then frozen in, and a moderate anneal does not remove them. In the model worked out below, a layer with $2\times10^{19}$ cm$^{-3}$ of Mg grown this way has $8.8\times10^{15}$ cm$^{-3}$ holes at 300 K. Grown under hydrogen and then freed of it, the same layer has $2.8\times10^{17}$ cm$^{-3}$.

Hydrogen is itself a donor in this material and binds to the acceptors, so its benefit looks paradoxical. The resolution is an exchange of donors: during growth hydrogen takes the place of vacancies as the compensating charge, and hydrogen can be taken out afterwards. Dissociating the Mg--H pairs is only part of that removal, because hydrogen that stays in the crystal as H$^+$ still compensates.

\section{Defect densities during growth}

Assume that defects near the growing surface are in equilibrium at temperature $T$, that they are dilute, and that the chemical potential of nitrogen is fixed. Species $i$ has charge $q_i$ (in units of $e$), density $c_i$, available site density $N_i$ and formation free energy $G_i$, defined for a Fermi level at the valence-band top. The free energy per volume is
\begin{equation}
F=\sum_i c_i\left[G_i+kT\left(\ln\frac{c_i}{N_i}-1\right)\right].
\end{equation}
The logarithm is the entropy of placing few defects on many sites. Charge neutrality, $\sum_i q_ic_i=0$, is imposed with a multiplier $E_F$. Setting the derivative of $F+E_F\sum_i q_ic_i$ with respect to $c_i$ to zero gives
\begin{equation}
G_i+kT\ln\frac{c_i}{N_i}+q_iE_F=0
\;\Rightarrow\;
c_i=N_i\,e^{-(G_i+q_iE_F)/kT}.
\label{eq:c}
\end{equation}
For holes, $G=0$, $q=1$ and $N_i=N_v$, so $p=N_ve^{-E_F/kT}$. The multiplier is therefore the Fermi level, measured from the valence-band top.

The vacancy V$_{\rm N}$ is a donor with charge $3+$ or $+$. Hydrogen enters as interstitial H$^+$ from H$_2$ gas at pressure $P$. One atom is half a molecule, so its chemical potential contains $\frac12kT\ln(P/P_0)$, with $P_0=1$ bar. This term is subtracted from the formation energy, so
\begin{equation}
[{\rm H^+}]=N\sqrt{P/P_0}\;e^{-(G_{\rm H}+E_F)/kT}.
\label{eq:h}
\end{equation}

The total Mg density $M$ is divided between ionized acceptors, neutral acceptors and neutral Mg--H pairs. With the usual fourfold acceptor degeneracy, $[{\rm Mg^0}]/[{\rm Mg^-}]=4e^{(E_A-E_F)/kT}$. Each Mg$^-$ offers $z$ nearby hydrogen positions, lower in energy by $E_b$ than a distant one. A distant position is occupied with probability $[{\rm H^+}]/N$, so
\begin{equation}
[{\rm MgH}]=K[{\rm Mg^-}][{\rm H^+}],\qquad K=\frac zN e^{E_b/kT}.
\end{equation}
Adding the three forms and solving for the ionized part gives
\begin{equation}
[{\rm Mg^-}]=\frac{M}{1+4e^{(E_A-E_F)/kT}+K[{\rm H^+}]}.
\label{eq:mg}
\end{equation}

\section{Why the vacancies become fewer}

The Fermi level is the value at which the net charge
\begin{equation}
Q=p+[{\rm H^+}]+3[{\rm V^{3+}}]+[{\rm V^+}]-n-[{\rm Mg^-}]
\label{eq:q}
\end{equation}
vanishes. When $E_F$ rises at fixed $P$, every positive term falls and $n$ grows. $[{\rm Mg^-}]$ grows too, because both variable terms in the denominator of \eqref{eq:mg} fall. Hence $Q$ decreases steadily with $E_F$ and has one zero. When $P$ rises at fixed $E_F$, $[{\rm H^+}]$ grows and $[{\rm Mg^-}]$ shrinks through pairing, so $Q$ increases. The zero must move to higher $E_F$: within this model, more hydrogen always raises the Fermi level. By \eqref{eq:c}, a rise $\Delta E_F$ changes the vacancies by
\begin{equation}
\frac{[{\rm V}^{q+}]_{\rm with\ H}}{[{\rm V}^{q+}]_{\rm without}}=e^{-q\,\Delta E_F/kT}.
\label{eq:ratio}
\end{equation}
The triply charged vacancy responds with the cube of the factor for a single charge.

The effect is large if hydrogen is cheap enough to carry the acceptor charge. A quick criterion is to evaluate \eqref{eq:h} at the hydrogen-free Fermi level. If the result is far below $[{\rm Mg^-}]$, and $K$ times the result is far below 1 so that pairing is negligible too, hydrogen changes very little. If it is far above, hydrogen takes over.

\section{How large the effect is}

The energies here are round model parameters, so the results illustrate the mechanism and do not predict a particular reactor. Take $T=1300$ K ($kT=0.1120$ eV), $N=4.4\times10^{22}$ cm$^{-3}$, $M=2\times10^{19}$ cm$^{-3}$, $E_A=0.2$ eV, $E_b=0.7$ eV and $z=4$. The formation free energies are $-0.2$ eV for V$^{3+}$, $0.8$ eV for V$^+$ and $0.1$ eV for H$^+$. The two vacancy charge states are then equally abundant at $E_F=0.5$ eV. A hole mass of 1.5 free-electron masses gives $N_v=4.16\times10^{20}$ cm$^{-3}$. Electrons, with mass 0.2 and a gap of 2.8 eV, are included. The zero of \eqref{eq:q} is found numerically by bracketing.

Densities at growth, in $10^{18}$ cm$^{-3}$, are:
\begin{center}
\begin{tabular}{lcc}
 & no H$_2$ & 1 bar H$_2$\\
V$^{3+}$ & 1.76 & 0.00008\\
V$^{+}$ & 0.66 & 0.024\\
holes & 7.85 & 0.28\\
H$^+$ & 0 & 12.25\\
Mg$^-$ & 13.8 & 12.6\\
Mg$^0$ & 6.2 & 0.20\\
Mg--H & 0 & 7.24
\end{tabular}
\end{center}

Without hydrogen, $E_F=0.445$ eV and the acceptor charge is balanced by holes and vacancies together: $7.85+3(1.76)+0.66=13.8$. With hydrogen, $E_F=0.817$ eV and H$^+$ carries nearly all of it. The rise of 0.372 eV is $3.32\,kT$, so \eqref{eq:ratio} gives a reduction by $e^{3.32}\approx28$ for V$^+$ and by $28^3\approx2\times10^4$ for V$^{3+}$. The total vacancy density falls from $2.42\times10^{18}$ to $2.4\times10^{16}$ cm$^{-3}$, a factor of about 100. The total falls less than V$^{3+}$ because V$^+$ dominates once $E_F$ has passed 0.5 eV.

These numbers leave out the Coulomb energy between charged defects, which is not small at such densities. With a dielectric constant of 9.5, the hydrogen-free densities give a screening length near 1.2 nm. A Debye--H\"uckel estimate then lowers the energy of a charge $q$ by about $0.06q^2$ eV, roughly 0.5 eV for V$^{3+}$. This would raise the vacancy density of the hydrogen-free layer more than that of the layer grown under hydrogen. The direction of the effect is kept, but the factors quoted are those of the ideal dilute model.

Much less than 1 bar is already useful: $10^{-2}$ bar leaves $2.4\times10^{17}$ cm$^{-3}$ vacancies, a tenfold reduction, while $10^{-4}$ bar leaves $1.6\times10^{18}$ cm$^{-3}$.

\subsection{The hydrogen-rich limit}

When H$^+$ balances the acceptors, $[{\rm Mg^-}]=[{\rm H^+}]=h$. Neglecting Mg$^0$, the total is $M=h+Kh^2$. The positive root of this quadratic, inserted in \eqref{eq:h}, gives
\begin{equation}
h=\frac{\sqrt{1+4KM}-1}{2K},\qquad
E_F=kT\ln\frac{N\sqrt{P/P_0}}{h}-G_{\rm H}.
\label{eq:limit}
\end{equation}
Here $K=4.70\times10^{-20}$ cm$^3$ and $KM=0.941$, so $h=1.26\times10^{19}$ cm$^{-3}$. At 1 bar, $E_F=0.1120\ln(3500)-0.1=0.814$ eV, which is 0.003 eV below the full solution. Since $h$ does not depend on $P$, $e^{E_F/kT}\propto P^{1/2}$. Therefore $[{\rm V^{3+}}]\propto P^{-3/2}$ and $[{\rm V^+}]\propto P^{-1/2}$. Between 1 and 2 bar the full solution has exponents $-1.47$ and $-0.49$.

\subsection{What does and does not cause it}

Pair formation is not the cause. With pairing switched off, 1 bar of hydrogen still lowers the vacancies to $3.7\times10^{16}$ cm$^{-3}$. Pairing adds a modest gain because it neutralizes part of the Mg, leaving less charge to balance.

The price of H$^+$ is decisive. Raising $G_{\rm H}$ to 1.5 eV makes \eqref{eq:h}, at the hydrogen-free Fermi level, only about $10^{15}$ cm$^{-3}$, against $1.4\times10^{19}$ cm$^{-3}$ of Mg$^-$. The vacancy density then changes by 0.02\%. For $G_{\rm H}=0.1$ eV the same estimate is $3\times10^{20}$ cm$^{-3}$, well above $[{\rm Mg^-}]$.

\subsection{If the magnesium supply is open}

So far $M$ was held fixed. If the chemical potential of Mg is fixed instead, \eqref{eq:c} with $q=-1$ gives $[{\rm Mg^-}]\propto e^{E_F/kT}$. This also grows with $E_F$, so the argument about the zero of $Q$ still holds. Hydrogen now does two things: it lowers the vacancy density and raises the Mg uptake. Starting from the same hydrogen-free layer, 1 bar gives $E_F=0.626$ eV, $1.4\times10^{17}$ cm$^{-3}$ vacancies and $3\times10^{20}$ cm$^{-3}$ Mg. The Fermi level rises less because the added acceptors consume part of the hydrogen charge. The Mg figure strains the dilute model, and a separate Mg-rich phase would cap it. The direction of the change is the useful result.

\section{Why the hydrogen must leave}

Now freeze the vacancies and cool to 300 K. In p-type material $E_F$ lies well below 0.5 eV, so each vacancy is triply charged and the donor charge is $N_D=3[{\rm V_N}]$. This is $7.26\times10^{18}$ cm$^{-3}$ for hydrogen-free growth and $7.1\times10^{16}$ cm$^{-3}$ for growth under hydrogen.

Let $N_A$ be the density of acceptors not bound to hydrogen. Neutrality gives $[{\rm Mg^-}]=p+N_D$, hence $[{\rm Mg^0}]=N_A-N_D-p$. Replacing $e^{-E_F/kT}$ by $p/N_v$ in the ratio $[{\rm Mg^0}]/[{\rm Mg^-}]$ gives
\begin{equation}
\frac{p\,(p+N_D)}{N_A-N_D-p}=K_A,\qquad K_A=\frac{N_v}{4}e^{-E_A/kT}.
\label{eq:room}
\end{equation}
At 300 K, $N_v=4.61\times10^{19}$ cm$^{-3}$ and $K_A=5.03\times10^{15}$ cm$^{-3}$. Four cases follow.

\paragraph{Grown without hydrogen.} Here $p\ll N_D$, and
\begin{equation}
p\approx K_A\frac{M-N_D}{N_D}
=5.03\times10^{15}\,\frac{12.74}{7.26}
=8.8\times10^{15}\ {\rm cm^{-3}}.
\end{equation}

\paragraph{Hydrogen removed.} With $N_A=M$, \eqref{eq:room} is the quadratic $p^2+(N_D+K_A)p-K_A(M-N_D)=0$, whose positive root is $p=2.8\times10^{17}$ cm$^{-3}$. This is 32 times the hydrogen-free value. The gain is smaller than the hundredfold drop in vacancies because $p$ stops growing as $1/N_D$ once $N_D$ falls below $p$. With no donors left it would be $3.1\times10^{17}$ cm$^{-3}$, close to $\sqrt{K_AM}$ and set by incomplete ionization. The factor 32 uses one $E_A$ for both layers. In real Mg-doped GaN, $E_A$ falls roughly with the cube root of the ionized acceptor density, which helps the strongly compensated layer more. Lowering $E_A$ by about 0.06 eV there and 0.03 eV here would cut the gain to about 5.

\paragraph{Hydrogen still bound.} The layer holds $1.949\times10^{19}$ cm$^{-3}$ hydrogen, or about 97\% of the Mg density. Binding it all leaves $N_A=5.1\times10^{17}$ cm$^{-3}$, and \eqref{eq:room} gives $p=2.2\times10^{16}$ cm$^{-3}$. This exceeds the hydrogen-free value even before activation. That ordering rests on freezing the hydrogen content at its growth value: further uptake during cooling in a hydrogen-bearing gas would bind more acceptors and lower $p$. The ordering reverses once hydrogen reaches 98.9\% of the Mg density. With the diffusion parameters used below, hydrogen crosses a 0.5 $\mu$m layer in well under a second at 1000 K, so diffusion does not hold it at the growth value. Real layers cooled under hydrogen or ammonia are usually highly resistive as grown.

\paragraph{Hydrogen dissociated but retained.} All Mg is now available, but every H$^+$ is a donor, so $N_D=1.956\times10^{19}$ cm$^{-3}$. The result is $p=1.1\times10^{14}$ cm$^{-3}$, below the bound case. The surplus of acceptors over donors is the same, but it is now a small difference between two large densities. This state is hypothetical at 300 K, where the pairs would re-form. It shows that breaking pairs creates no lasting holes. Holes appear when hydrogen leaves and takes its positive charge out of the balance.

\section{Why the gain survives the anneal}

As hydrogen leaves, $E_F$ falls and vacancies become favourable again. What protects the layer is slow motion. For a jump length $a$, attempt rate $\nu$ and barrier $E_m$, the root-mean-square displacement along one axis in time $t$ is
\begin{equation}
x=\sqrt{2Dt},\qquad D=\frac{a^2\nu}{6}\,e^{-E_m/kT},
\end{equation}
where the 6 counts the two directions along each of three axes. Hydrogen moves only while unbound. With at most $M$ traps, the ratio of bound to free hydrogen is at most $KM$, so its diffusivity is reduced at most to $D/(1+KM)$.

Take 600 s at 1000 K, $a=0.32$ nm, $\nu=10^{13}$ s$^{-1}$, and barriers of 0.8 eV for H$^+$ and 2.6 eV for the vacancy. The trap factor $1+KM$ is 7.1. Hydrogen then moves about 50 $\mu$m and a vacancy 0.004 $\mu$m. For a layer 0.5 $\mu$m thick, hydrogen can reach the surface, while vacancies entering there stay within a thin skin. At 1300 K a vacancy moves 0.23 $\mu$m in 1800 s, which makes equilibrium near the growing surface plausible, though not throughout a thick layer. This uses one barrier for both charge states. If V$^+$, which dominates under hydrogen, moves more slowly than V$^{3+}$, the equilibrated zone is thinner. If only V$^{3+}$ moves, its share of 0.35\% under 1 bar of hydrogen scales $D$ down by that fraction, and the reach falls to about 0.013 $\mu$m.

The estimate leaves out the barrier for hydrogen to leave the surface, electric fields in the layer, and vacancy sources inside the crystal. The first can make a real anneal much slower than diffusion alone suggests.

\section{What to do about it}

\textbf{Supply hydrogen without starving the surface of nitrogen.} The benefit was derived at fixed nitrogen potential. If nitrogen is instead in equilibrium with ammonia through ${\rm NH_3}\rightleftharpoons{\rm N}+\frac32{\rm H_2}$, then
\begin{equation}
\mu_{\rm N}=\mu_{\rm NH_3}-\tfrac32\mu_{\rm H_2}.
\end{equation}
Making a vacancy sends an atom to the nitrogen reservoir at cost $\mu_{\rm N}$, so vacancy densities gain a factor $e^{-\mu_{\rm N}/kT}\propto P^{3/2}/P_{\rm NH_3}$. In the hydrogen-rich limit this cancels the fall of V$^{3+}$ and makes V$^+$ grow as $P$. More hydrogen at constant ammonia then does harm. With this equilibrium, the ammonia pressure must rise as $P^{3/2}$ to hold the nitrogen potential, whatever the hydrogen pressure.

\textbf{Anneal to remove hydrogen, not merely to break pairs.} Use a hydrogen-poor ambient and keep a path to the surface open. Removal need not be perfect: near full activation $p$ varies only slightly faster than $\sqrt{N_A}$, and \eqref{eq:room} with $N_A=0.9M$ shows that 10\% of the Mg left paired costs about 6\% of the holes in this example.

\textbf{Stay inside the mobility window.} The anneal must be hot enough for hydrogen to escape and cool enough for vacancies to stay put. A hotter or longer anneal lets vacancies enter more deeply from the surface.

\textbf{Judge growth conditions after activation.} A resistive as-grown layer may hold removable hydrogen or frozen vacancies. If the hole density stays low once the measured hydrogen content is small, another hydrogen-removal anneal will not help. Look then at the growth conditions, and at whether the anneal was hot enough to let vacancies in.

Hydrogen brings little where vacancies are already scarce, for instance at a high nitrogen potential. The size of the gain depends strongly on the vacancy energies: with both raised by 0.5 eV, the layer grown without hydrogen would already have about $2.2\times10^{17}$ cm$^{-3}$ holes at 300 K. Hydrogen is also not a requirement for p-type GaN, since molecular-beam epitaxy can produce conducting layers without it. Nor does it remove donor impurities built in at a fixed amount. Complexes of Mg with vacancies are outside this model and could add compensation that it does not count.
